# Weighted trap charge from constant-capacitance voltage transients

## The measurement and the question

A pulse fills the deep traps of an n-type capacitor with electrons. The gate is then driven into depletion, and the traps empty thermally. Each emitted electron leaves the depleted layer more positive. At fixed voltage the layer must shrink, so the volume being observed changes while it is being observed. This matters once the traps are no longer few compared with the dopants. A feedback loop that adjusts the gate voltage to hold the high-frequency capacitance removes this motion. What does its voltage then measure?

It measures the emitted charge weighted by depth, linearly and for any ratio of trap density to net doping. Proportionality to the total emitted charge needs one more condition, that the mean depth of that charge stays fixed.

## Model and signs

Let \(x\) be the depth below an insulator of thickness \(t_{ox}\) and permittivity \(\varepsilon_{ox}\), with \(C_{ox}=\varepsilon_{ox}/t_{ox}\) per unit area. The semiconductor has permittivity \(\varepsilon_s\). Setting \(t_{ox}=0\) gives the electrostatics of a Schottky diode.

Let \(N\) be the net density of fixed positive charge, in units of \(q\), when all traps hold their electron. It is uniform and equals the electron density in the neutral bulk. For acceptor-like traps, which are negative when full, \(N=N_D-N_T\); for donor-like traps, \(N=N_D\). In both cases an emitted electron adds one positive charge. If \(m(x,t)\) is the density of emitted electrons and \(n\) that of free electrons, then

\[
\rho=q(N+m-n).
\]

Let \(\varphi(x)\) be the upward band bending in volts, zero in the bulk. It is minus the electrostatic potential, so Poisson's equation reads

\[
\varphi''=\frac{q}{\varepsilon_s}(N+m-n),\qquad n=N e^{-q\varphi/kT}. \tag{1}
\]

Boltzmann statistics are assumed, and holes are neglected. Define \(V=V_{FB}-V_G\), where \(V_{FB}\) is the flat-band voltage with full traps; \(V\) is positive in depletion.

Integrating (1) from the bulk gives \(\varphi'(x)=-(1/\varepsilon_s)\int_x^\infty\rho\,dx'\). A second integration, with the order of integration exchanged, gives

\[
\varphi(0)=\frac1{\varepsilon_s}\int_0^\infty\!dx\int_x^\infty\!\rho(x')\,dx'
=\frac1{\varepsilon_s}\int_0^\infty x\rho\,dx .
\]

The insulator carries the displacement of the whole semiconductor charge and drops \(\int\rho\,dx/C_{ox}\). Hence

\[
V=\int_0^\infty w(x)\rho(x)\,dx,\qquad
w(x)=\frac1{C_{ox}}+\frac{x}{\varepsilon_s}. \tag{2}
\]

## What a fixed capacitance fixes

The probe signal is too fast for the traps but slow enough for the free electrons to follow. It changes \(\varphi\) by a small amount \(u\) at frozen \(m\). Since \(\delta n=-(qn/kT)u\), equation (1) gives

\[
u''=\frac{q^2n}{\varepsilon_s kT}\,u,\qquad u(\infty)=0. \tag{3}
\]

The probe charge is \(\delta Q=-\varepsilon_su'(0)\), and the probe voltage is \(\delta V=u(0)+\delta Q/C_{ox}\). Where electrons are absent \(u''=0\), so \(u\) is a straight line. Let \(W\) be the depth at which that line extrapolates to zero. Then \(u(0)/[-u'(0)]=W\), and

\[
\frac1C=\frac{\delta V}{\delta Q}=\frac1{C_{ox}}+\frac{W}{\varepsilon_s}=w(W). \tag{4}
\]

This defines the depletion width without assuming an abrupt edge.

Now consider the edge. Let \(\Delta=E_F-E_T\) in the bulk, with \(\Delta\gg kT\). Traps stay full where the bending is well below \(\Delta/q\), so \(m=0\) there. Multiplying (1) by \(\varphi'\) and integrating from the bulk gives

\[
\frac{\varphi'^2}{2}=\frac{qN}{\varepsilon_s}
\left[\varphi-\frac{kT}{q}\left(1-e^{-q\varphi/kT}\right)\right]. \tag{5}
\]

The slope is therefore a fixed function of \(\varphi\). The bending near the edge is one fixed curve, which can be translated but not reshaped.

Call this curve \(\Phi(x)\), continued toward the surface as if all traps were full. Differentiating its Poisson equation, with \(n'=-(qn/kT)\Phi'\), gives

\[
\Phi'''=-\frac{q}{\varepsilon_s}n'=\frac{q^2n}{\varepsilon_skT}\Phi' .
\]

This is equation (3). The solution that vanishes in the bulk is unique up to a factor, so \(u\propto\Phi'\). Nearer the surface the true bending departs from \(\Phi\), because traps have emptied. Electrons are already absent there, however, and \(u\) remains the same straight line.

In the electron-free zone \(\Phi''=qN/\varepsilon_s\), and \(\Phi'\) extrapolates to zero at \(W\). Thus \(\Phi'=-(qN/\varepsilon_s)(W-x)\). Comparison at \(x=0\) with the first integral of Poisson's equation gives

\[
\int_0^\infty(N-n)\,dx=NW. \tag{6}
\]

Holding \(C\) holds \(W\), which holds the translation of the curve, and with it the whole electron profile \(n(x)\).

## The voltage law

Split (2) into a part without \(m\) and a part with it. The first part is the voltage of a capacitor of the same \(W\) with all traps full. Its surface slope is \(-qNW/\varepsilon_s\). Inserting this in (5), where the exponential is negligible at the surface, gives

\[
\frac{q^2N^2W^2}{2\varepsilon_s^2}=\frac{qN}{\varepsilon_s}\left[\Phi(0)-\frac{kT}{q}\right]
\;\Rightarrow\;
\Phi(0)=\frac{qNW^2}{2\varepsilon_s}+\frac{kT}{q}.
\]

By (6) the insulator adds \(qNW/C_{ox}\). With

\[
G(x)=\int_0^x w\,dx'=\frac{x}{C_{ox}}+\frac{x^2}{2\varepsilon_s},
\]

the voltage for any trap occupation is

\[
V=qN\,G(W)+\frac{kT}{q}+q\int_0^\infty w(x)\,m(x,t)\,dx. \tag{7}
\]

At constant \(C\) the first two terms do not change. If the filling pulse left \(m=0\),

\[
\boxed{\;\Delta V(t)=q\int_0^\infty w(x)\,m(x,t)\,dx\;} \tag{8}
\]

If filling was incomplete, \(m(x,t)\) is replaced by \(m(x,t)-m(x,0)\). No expansion in \(N_T/N\) has been made.

The one approximation is that emptied traps and free electrons do not overlap. In equilibrium, where most traps are full, \(m\approx N_Te^{-(\Delta-q\varphi)/kT}\). Multiplying by \(n=Ne^{-q\varphi/kT}\) gives \(mn\approx NN_Te^{-\Delta/kT}\) at every such depth. The correction therefore carries the factor \(e^{-\Delta/kT}\); its algebraic prefactor is not evaluated here. The integral in (8) is to be taken over the depleted layer and its edge. In the neutral bulk a fraction of about \(e^{-\Delta/kT}\) of the traps is also empty, but free electrons balance that charge and it adds no voltage.

## When the voltage follows the total charge

Let \(Q=q\int m\,dx\) be the emitted charge per area and \(\bar x=\int xm\,dx/\int m\,dx\) its mean depth. Equation (8) becomes

\[
\frac{\Delta V}{Q}=\frac1{C_{ox}}+\frac{\bar x(t)}{\varepsilon_s}. \tag{9}
\]

The voltage is proportional to \(Q\) if and only if \(\bar x\) is constant. Two simple examples satisfy this.

**Interface traps.** All the charge lies at \(x=0\). An emitted sheet density \(M\) gives \(\Delta V=qM/C_{ox}\), whatever its time dependence. In a Schottky diode \(t_{ox}=0\), and charge at the junction plane gives no signal.

**Uniform bulk traps with a uniform rate.** Emission stops where the trap level crosses the Fermi level, at \(\Phi=\Delta/q\). Let this be at \(x_2=W-\lambda\). From \(\Phi=qN(W-x)^2/2\varepsilon_s+kT/q\),

\[
\lambda=\sqrt{\frac{2\varepsilon_s(\Delta-kT)}{q^2N}}. \tag{10}
\]

Neither \(N_T\) nor time enters, so \(x_2\) is fixed. This neglects the bending caused by the partly emptied traps just beyond \(x_2\), which is small while \(N_TkT\ll N\Delta\). For the example below, the final amplitude exceeds the sharp-boundary value by about 1% at \(N_T/N=10\) and 4% at \(N_T/N=100\); equation (8) is not affected. If the boundary is treated as sharp, each trap at \(x<x_2\) obeys \(dm/dt=e(N_T-m)\), with emission rate \(e\). Then \(m=N_T(1-e^{-et})\), and

\[
\Delta V=qN_T\,G(x_2)\left(1-e^{-et}\right),\qquad
\frac{\Delta V}{Q}=\frac{G(x_2)}{x_2}. \tag{11}
\]

This requires \(W>\lambda\), complete filling, and a loop much faster than \(1/e\).

The real boundary is not sharp. With capture included,

\[
\frac{dm}{dt}=e(N_T-m)-e\,\frac{n}{n_1}\,m,\qquad n_1=Ne^{-\Delta/kT}. \tag{12}
\]

The capture coefficient follows from detailed balance: at \(n=n_1\) the trap is half full. All traps start to emit at the same rate \(eN_T\), including those beyond \(x_2\). The latter saturate sooner, at the rate \(e(1+n/n_1)\), and at a smaller \(m\). The early charge is therefore too deep on average, and \(\Delta V/Q\) starts high. The bending at the boundary has slope \(qN\lambda/\varepsilon_s\), so it changes by \(kT/q\) over a distance \(\varepsilon_skT/(q^2N\lambda)\). That distance divided by \(x_2\) sets the scale of the effect when \(et\) is of order one. At earlier times the excess is larger, because traps deeper in the electron tail have not yet saturated.

## The same traps at constant voltage

With \(V\) fixed, (7) determines \(W\). After emission has ended, with a sharp boundary,

\[
N\,G(W_1)+N_T\,G(W_1-\lambda)=N\,G(W_0). \tag{13}
\]

For small \(N_T\), put \(W_1=W_0+\delta W\). Then \(G(W_1)\approx G(W_0)+w(W_0)\,\delta W\), and \(G(W_1-\lambda)\approx G(x_2)\), with \(x_2\) taken at \(W_0\). This yields the linearized reading

\[
N_T\approx N\,\frac{w(W_0)\,|\delta W|}{G(x_2)}. \tag{14}
\]

It fails when \(N_T\) is comparable with \(N\), because the width then changes substantially.

The time law changes too. In the limit \(t_{ox}=0\), \(\lambda\ll W\), and with \(kT/q\) neglected, (7) reduces to \((N+m)W^2=\text{const}\). Since \(C=\varepsilon_s/W\), this means \(C\propto\sqrt{N+m}\). For \(N_T=N\), half of the traps have emitted at \(t=\ln2/e\), yet the capacitance has completed \((\sqrt{1.5}-1)/(\sqrt2-1)=0.54\) of its change. An exponential emission thus gives a non-exponential capacitance transient.

## Worked example: SiO₂ on β-Ga₂O₃

Take \(T=350\) K, \(N=N_T=10^{16}\) cm⁻³, an oxide of 20 nm and \(W=700\) nm. The trap is acceptor-like and lies 0.8 eV below the conduction band, so \(N_D=2\times10^{16}\) cm⁻³. The relative permittivities are 10 and 3.9. An electron mass \(m_e^*\) of 0.28 free masses gives an effective density of band states \(N_c=4.685\times10^{18}\) cm⁻³. With a capture cross-section \(\sigma=10^{-15}\) cm², a thermal speed \(v_{th}=\sqrt{3kT/m_e^*}\) and the trap depth \(E=0.8\) eV, the emission rate is \(e=\sigma v_{th}N_ce^{-E/kT}=0.338\) s⁻¹.

The oxide contributes \(1/C_{ox}=5.79\) V cm²/µC and the depleted layer \(W/\varepsilon_s=79.06\) V cm²/µC. Their sum, 84.85, gives \(C=11.79\) nF/cm².

With \(kT=0.03016\) eV and \(\Delta=E-kT\ln(N_c/N)=0.6145\) eV, equation (10) gives \(\lambda=254\) nm and \(x_2=700-254=446\) nm. The complete emitted charge is then

\[
qN_Tx_2=0.0714\ \mu\text{C/cm}^2,
\]

and the conversion factor is

\[
\frac{G(x_2)}{x_2}=\frac1{C_{ox}}+\frac{x_2}{2\varepsilon_s}
=5.79+25.18=30.97\ \text{V cm}^2/\mu\text{C}.
\]

Their product, taken before rounding, is \(\Delta V=2.212\) V.

These values were compared with a numerical solution of (1), (3) and (12), in which the voltage was searched at each time until \(C\) was restored. It gives a final \(\Delta V\) of 2.218 V at 24.6 s, which is 0.25% above the sharp-boundary value, or about 0.28% once the last 0.02% of the emission is included. Read through (11), this is \(N_T=1.003\times10^{16}\) cm⁻³.

Equation (8) was tested for \(N_T/N\) of 0.01, 0.1, 1 and 3. The largest error, relative to the final \(\Delta V\) of each run, was \(5\times10^{-8}\). The factor \(e^{-\Delta/kT}\) is \(1.4\times10^{-9}\), and the search for \(C\) stopped at a relative error of \(10^{-10}\). By (15) below, that permits a voltage error of about 1 nV. At \(N_T/N=0.01\), where the signal is about 22 mV, this is \(5\times10^{-8}\), the size of the error found.

At fixed \(W\), the amplitude per trap changed by 0.3% between \(N_T/N=0.01\) and 3. At fixed voltage, the capacitance change per trap fell to 0.77 of its dilute value at \(N_T=N\), and to 0.56 at \(N_T=3N\).

The ratio \(\Delta V/Q\) falls from 31.37 V cm²/µC at 2.05 s, which is \(\ln2/e\), to 31.02 at the end, a drift of 1.1%. This is the boundary effect described after (12). Its length scale is 6.6 nm, or 1.5% of \(x_2\). Divided by its own final value, the voltage signal departs from \(1-e^{-et}\) by at most 0.013.

At constant voltage the width shrinks from 700 to 592.6 nm; equation (13) gives 592.9 nm. The linearized reading (14) becomes

\[
N_T\approx10^{16}\,\frac{84.85\times107.4}{30.97\times445.9}
=0.66\times10^{16}\ \text{cm}^{-3},
\]

which is 34% too low. At \(\ln2/e\) the capacitance has completed about 0.59 of its change, against 0.513 for the voltage at constant capacitance. (The printed 0.595 includes a small error from the finite time step.) The square-root limit shows the direction of this difference. It does not give the size, because its assumptions (no oxide, \(\lambda\ll W\), and a sharp trap boundary that follows the moving edge without delay) are not met here.

## Using the result

**Finding N.** Differentiating (7) at frozen \(m\) gives \(dV/dW=qN\,w(W)=qN/C\). With \(d(1/C)=dW/\varepsilon_s\),

\[
\frac{d(1/C^2)}{dV}=\frac{2}{C}\,\frac{1}{\varepsilon_s}\,\frac{C}{qN}=\frac{2}{qN\varepsilon_s}.
\]

A voltage sweep toward deeper depletion, much faster than emission, thus yields \(N\), even when the inner traps are empty. A sweep the other way brings free electrons to emptied traps, which can capture them much faster than they emit. A slow sweep lets the trap boundary move, and this formula then no longer applies.

**Loop error.** From (4), \(\delta W=-\varepsilon_s\,\delta C/C^2\). An error \(\delta C\) at frozen traps therefore shifts the voltage by

\[
|\delta V|=\frac{qN\varepsilon_s}{C^2}\,\frac{|\delta C|}{C}. \tag{15}
\]

In the example, a relative error of \(10^{-4}\) costs 1.0 mV, or 0.05% of the final signal. A constant offset merely selects a slightly different \(W\); a drift during the transient is what distorts the signal.

**Separating bulk from interface.** Complete transients at two held widths have boundaries \(x_a<x_b\). If the interface emits the same charge in both, its contribution cancels:

\[
\Delta V_b-\Delta V_a=q\int_{x_a}^{x_b}w(x)N_T(x)\,dx .
\]

This follows from (8) with sharp boundaries and uniform \(N\). A single amplitude cannot make the separation.

## Comparison with real devices

The material values are rough typical ones. A level near 0.8 eV is known in β-Ga₂O₃, but \(N_T=N\) is deliberately high, chosen to expose the nonlinearity. The largest fields are 0.21 MV/cm in the semiconductor and 0.53 MV/cm in the oxide, well below rough breakdown values of several MV/cm and 10 MV/cm. The ratio of \(N\) to the effective density of band states is 0.002, so Boltzmann statistics are adequate. The example also assumes a clean interface. Every \(10^{11}\) cm⁻² of emitting interface traps adds 93 mV, or 4% of the bulk signal, and \(10^{12}\) cm⁻² would add 42%.

The wide gap matters because it suppresses thermal generation of holes: the rough intrinsic density is \(10^{-16}\) cm⁻³. In silicon, holes can collect at the interface during a slow transient. They are positive charge at \(x=0\), so by (2) a sheet density \(P\) adds \(qP/C_{ox}\) to the voltage and imitates interface emission.

Field-dependent emission makes the rate vary with depth. Phonon-assisted tunnelling in a field \(F\) multiplies the rate by \(\exp(F^2/F_c^2)\), with \(F_c^2=3m_e^*\hbar/(q^2\tau^3)\) and a tunnelling time \(\tau=\hbar/2kT+\tau_1\), where \(\tau_1\) depends on the defect and can have either sign. With \(\tau_1=0\), so that \(\tau=1.1\times10^{-14}\) s, the rate at the surface rises by a factor of 1.2 at the largest field. Because \(\tau\) enters the exponent cubed, this is no prediction for a real trap: \(\tau_1=10^{-14}\) s would give 3.5, and \(2\times10^{-14}\) s about 60. The next two numbers are for \(\tau_1=0\). Equation (8) still held in the numerical solution, to \(10^{-8}\) of the final signal. The drift of \(\Delta V/Q\) after \(\ln2/e\) fell from 1.1% to 0.3%. Faster emission near the surface makes the early charge shallower, which opposes the boundary effect. The cancellation belongs to these parameters and is not a general benefit: with \(\tau_1=10^{-14}\) s the drift reverses sign and reaches about \(-4\%\).

A donor-like trap would attract its emitted electron. The Poole–Frenkel lowering of the barrier would then raise the surface rate, by a factor of 37 for escape along the field with the static permittivity. Averaging over escape directions lowers this factor and a smaller high-frequency permittivity raises it, each by a large amount, so the number is only indicative. Equation (8) would still give the weighted charge, but the single exponential and the constant ratio in (11) could not be assumed.

Temperature acts mainly on the time scale. Since \(e\propto T^2e^{-E/kT}\), with \(E\) the trap depth, the relative change per kelvin is \((2+E/kT)/T\), or 8% here. The numerical output follows.

## Calculated quantities

```
temperature: 350 K
net density N: 1e+16 cm^-3
trap density NT: 1e+16 cm^-3
donor density N+NT: 2e+16 cm^-3
trap depth below band: 0.8 eV
capture cross-section: 1e-15 cm^2
electron mass / free mass: 0.28
permittivity ratios Ga2O3: 10
permittivity ratio SiO2: 3.9
oxide thickness: 20 nm
held width W: 700 nm
thermal voltage kT/q: 30.16 mV
band density Nc: 4.685e+18 cm^-3
Delta: 0.6145 eV
exp(-Delta/kT): 1.42e-09
emission rate e: 0.3377 1/s
held capacitance: 11.79 nF/cm^2
Debye length: 40.83 nm
edge distance lambda: 254.1 nm
emission depth x2: 445.9 nm
V0 solver: 5.11303 V
V0 formula: 5.11304 V
t (s) | dV (V) | Q (uC/cm^2) | dV/Q (V cm^2/uC)
1.026 | 0.6772 | 0.02143 | 31.598
2.052 | 1.1375 | 0.03626 | 31.369
4.105 | 1.6835 | 0.05399 | 31.181
8.210 | 2.0863 | 0.06717 | 31.061
24.630 | 2.2179 | 0.07150 | 31.017
final dV, sharp-edge formula: 2.2123 V
dV/Q formula: 30.970 V cm^2/uC
largest error of weighted law: 5.4e-08
largest departure from exponential: 1.31 %
NT/N | dV/NT rel. | dC/NT rel. (fixed V)
0.01 | 1.0000 | 1.0000
0.10 | 1.0001 | 0.9712
1.00 | 1.0010 | 0.7713
3.00 | 1.0028 | 0.5575
NT read at constant C: 1.003e+16 cm^-3
NT read at constant V, linearized: 6.599e+15 cm^-3
final W at constant V, solver: 592.6 nm
final W at constant V, formula: 592.9 nm
signal fraction at ln2/e, constant C: 0.513
signal fraction at ln2/e, constant V: 0.595
dV of 1e11 cm^-2 interface traps: 92.8 mV
dV for 1e-4 loop error in C: 1.021 mV
largest field in Ga2O3: 0.207 MV/cm
largest field in SiO2: 0.532 MV/cm
tunnelling rate factor at surface: 1.195
weighted-law error with tunnelling: 8.3e-09
dV/Q drift after ln2/e, plain: 1.13 %
dV/Q drift after ln2/e, tunnelling: 0.34 %
Poole-Frenkel factor if donor-like: 37
degeneracy measure N/Nc: 2.13e-03
intrinsic density, rough: 1e-16 cm^-3
change of e per kelvin: 8.15 %
```
